# Contact broadenings of a resonant level and their source–drain ambiguity

## Question

A single level of energy $\varepsilon$ lies between a source and a drain. Electrons cross it coherently, and the level couples to one mode in each contact. The contact broadenings $\Gamma_S$ and $\Gamma_D$ are energies: $\Gamma_j/\hbar$ is the rate at which an electron on the level escapes into contact $j$. In the wide-band limit they do not depend on energy. The transmission per spin, $T(E)$, has peak value $T_p=0.75$ and full width at half maximum $W=8$ meV. This is the width of $T(E)$ itself, not of a thermally smeared conductance.

**(a)** Derive $T(E)$ by matching waves across the level.

**(b)** Find the two broadenings, and the effect of an error of 0.01 in the peak.

**(c)** Can $T(E)$, or the current at a fixed level position, show which broadening belongs to the source?

**(d)** At zero temperature a bias $V=20$ mV puts the source chemical potential at $+eV/2$ and the drain at $-eV/2$, with $e>0$. The level is held at $\varepsilon=0$. Find its occupation per spin for each assignment.

**(e)** Now let the electrons repel. In mean field $\varepsilon=\varepsilon_0+Un$, where $n$ is the occupation per spin, $\varepsilon_0=10$ meV and $U=4$ meV. Can reversing the bias settle the assignment? When does this fail?

**(f)** Compare the result with a GaAs/AlGaAs double barrier, and estimate the effects of scattering, temperature and stored charge.

## Model answers

### (a) The transmission

Represent each contact by a chain of sites with hopping $-t$. A wave $e^{ikn}$ on a chain has energy $E=-2t\cos k$. Put the level at site 0, joined to the source chain ($n\le-1$) by hopping $-t_S$ and to the drain chain ($n\ge1$) by $-t_D$. For a wave arriving from the source,

$$\psi_n=e^{ikn}+re^{-ikn}\ (n\le-1),\qquad \psi_n=\tau e^{ikn}\ (n\ge1).$$

The equation at site $-1$ is $E\psi_{-1}=-t\psi_{-2}-t_S\psi_0$. If the source wave is continued to $n=0$, where it equals $1+r$, it also obeys $E\psi_{-1}=-t\psi_{-2}-t(1+r)$. Subtraction, and the same argument at site 1, give

$$t(1+r)=t_S\psi_0,\qquad t\tau=t_D\psi_0 .$$

Hence $r=t_S\psi_0/t-1$, and the neighbours of the level have amplitudes

$$\psi_{-1}=e^{-ik}+re^{ik}=-2i\sin k+\frac{t_S}{t}e^{ik}\psi_0,\qquad \psi_1=\frac{t_D}{t}e^{ik}\psi_0 .$$

Insert these into the equation at the level, $(E-\varepsilon)\psi_0=-t_S\psi_{-1}-t_D\psi_1$, and collect the terms in $\psi_0$:

$$\left[E-\varepsilon+\frac{t_S^2+t_D^2}{t}e^{ik}\right]\psi_0=2it_S\sin k .$$

In the wide-band limit $|E|\ll 2t$, so $k\to\pi/2$, $e^{ik}\to i$ and $\sin k\to1$. Define $\Gamma_j=2t_j^2/t$ and $\Gamma=\Gamma_S+\Gamma_D$. Then

$$\psi_0=\frac{2it_S}{E-\varepsilon+i\Gamma/2}.$$

The denominator is the inverse of the level's Green function $G(E)$. Its zero lies at $E=\varepsilon-i\Gamma/2$, so without an incoming wave the amplitude varies as $e^{-i\varepsilon s/\hbar-\Gamma s/2\hbar}$ with time $s$. The probability decays at the rate $\Gamma/\hbar$, as the definition of the broadenings requires.

The incoming and outgoing waves have the same speed, so $T=|\tau|^2=(t_D^2/t^2)|\psi_0|^2$. Since $4t_S^2t_D^2/t^2=\Gamma_S\Gamma_D$,

$$T(E)=\Gamma_S\Gamma_D|G|^2=\frac{\Gamma_S\Gamma_D}{(E-\varepsilon)^2+\Gamma^2/4}.$$

### (b) The two broadenings

The maximum is at $E=\varepsilon$, and $T$ falls to half of it when $(E-\varepsilon)^2=\Gamma^2/4$. Thus

$$T_p=\frac{4\Gamma_S\Gamma_D}{\Gamma^2},\qquad W=\Gamma .$$

The sum of the broadenings is $W=8$ meV. Their product is $T_pW^2/4=0.75\times64/4=12$ meV². They are therefore the roots of $x^2-Wx+T_pW^2/4=0$:

$$x_\pm=\frac W2\left(1\pm\sqrt{1-T_p}\right)=4(1\pm0.5)\ \text{meV}.$$

The broadenings are **6 meV and 2 meV**. Substitution returns the data: $6+2=8$ and $4\times6\times2/8^2=0.75$.

At fixed width, differentiation gives

$$\delta x_\pm=\mp\frac{W}{4\sqrt{1-T_p}}\,\delta T_p .$$

For $\delta T_p=0.01$ the shifts are $\mp0.04$ meV, so the pair becomes 5.96 and 2.04 meV. An error in the width at fixed peak scales both values by the same factor.

Two limits show what the peak measures. At $T_p=1$ the roots coincide at $W/2$: perfect transmission requires equal contacts. There the derivative diverges, and a small deficit $1-T_p$ already means a splitting $W\sqrt{1-T_p}$. For $T_p\ll1$ the roots approach $W$ and $WT_p/4$, so the width gives the strong contact and the peak then gives the weak one.

### (c) What transmission cannot tell

The peak and width fix a sum and a product. Both are unchanged when $\Gamma_S$ and $\Gamma_D$ are exchanged, so the quadratic gives an unordered pair. More points on the curve do not help, because the whole function $T(E)$ contains the broadenings only through that sum and product.

Physically, an electron must pass both contacts. A strong entrance followed by a weak exit gives the same transmission as the reverse order.

The coherent current, counted positive when electrons flow from source to drain, is

$$I=\frac{2e}{h}\int T(E)\,[f_S(E)-f_D(E)]\,dE ,$$

where $f_S$ and $f_D$ are the contact occupations and the factor 2 counts spin. If the level position is the same for both assignments, so is the integrand, at any bias. At zero temperature the integral runs from $-eV/2$ to $eV/2$. The antiderivative of $1/[(E-\varepsilon)^2+\Gamma^2/4]$ is $(2/\Gamma)\arctan[2(E-\varepsilon)/\Gamma]$, so

$$I=\frac{2e}{h}\frac{2\Gamma_S\Gamma_D}{\Gamma}\left[\arctan\frac{eV-2\varepsilon}{\Gamma}+\arctan\frac{eV+2\varepsilon}{\Gamma}\right].$$

For $V=20$ mV and a level fixed at 10 meV, the first arctangent vanishes and the second is $\arctan5$. Both assignments give

$$I=\frac{2e}{h}(3\ \text{meV})\arctan5=319\ \text{nA}.$$

### (d) The stored charge

Incoming waves of unit amplitude are counted with $dk/2\pi$, or $dE/(2\pi\,dE/dk)$. In the wide-band limit $dE/dk=2t$. The density on the level supplied by the source is therefore

$$A_S(E)=\frac{|\psi_0|^2}{4\pi t}=\frac{1}{4\pi t}\,\frac{4t_S^2}{(E-\varepsilon)^2+\Gamma^2/4}=\frac{\Gamma_S}{2\pi}|G|^2 .$$

The drain supplies $A_D=(\Gamma_D/2\pi)|G|^2$. Unlike the transmission, each density singles out one contact. Filling them up to the respective chemical potentials gives

$$n(\varepsilon)=\frac{\Gamma_S}{\Gamma}F_S+\frac{\Gamma_D}{\Gamma}F_D,$$

$$F_S=\frac12+\frac1\pi\arctan\frac{eV-2\varepsilon}{\Gamma},\qquad F_D=\frac12-\frac1\pi\arctan\frac{eV+2\varepsilon}{\Gamma}.$$

At $\varepsilon=0$ the two arctangents are equal, and

$$n=\frac12+\frac{\Gamma_S-\Gamma_D}{\pi\Gamma}\arctan\frac{eV}{\Gamma}
=\frac12\pm\frac{1}{2\pi}\arctan2.5 .$$

The occupation per spin is **0.69** if the source has the 6 meV broadening and **0.31** if it has the 2 meV broadening. In the first case electrons enter easily and leave slowly. At zero bias both values become 1/2, and at very large bias they tend to $\Gamma_S/\Gamma$, which is 0.75 or 0.25. A charge measurement under bias can thus distinguish assignments that the fixed-level current cannot.

### (e) A test by reversing the bias

Mean field replaces the opposite-spin electron by its average occupation, and both spins are taken to be equally filled. At given $\varepsilon$, exchanging the larger and smaller broadenings changes $n$ by their difference times $(F_S-F_D)/\Gamma$. This is positive for $V>0$, so the larger source broadening gives the larger $n$. Because $n(\varepsilon)$ decreases with $\varepsilon$, the equation $\varepsilon=\varepsilon_0+Un(\varepsilon)$ has one solution, and it is higher for the larger source broadening.

For $\varepsilon>0$, moving the level up lowers the current:

$$\frac{dI}{d\varepsilon}=\frac{2e}{h}\left[T(-eV/2)-T(eV/2)\right]<0,$$

since the upper edge of the window is nearer to the level. Solving the level equation numerically gives:

| Source broadening | Level | Current |
|---|---:|---:|
| 6 meV | 11.27 meV | 251 nA |
| 2 meV | 10.63 meV | 284 nA |

The first row can be followed by hand. The level shift is $1.266$ meV, so $n=1.266/4=0.317$. The arctangent arguments in the current are $(20-22.532)/8=-0.317$ and $(20+22.532)/8=5.317$. Hence

$$I=\frac{2e}{h}(3\ \text{meV})\left[\arctan5.317-\arctan0.317\right]=251\ \text{nA}.$$

Reversing the bias makes the drain the emitter. With symmetric voltage division, this is the same problem with the contact labels exchanged and the current reversed. A device with a 6 meV source therefore carries 251 nA forward and 284 nA in reverse. For these settings, the polarity with the smaller current magnitude is the one in which the strong contact emits.

That rule depends on the level position. Exchange the broadenings and replace $\varepsilon$ by $-\varepsilon$. The formula for $n$ then gives $1-n$, while the current is unchanged. The level equation becomes

$$-\varepsilon=-\varepsilon_0-Un=(-\varepsilon_0-U)+U(1-n).$$

So a bare level at $-U-\varepsilon_0=-14$ meV has the same two currents with the assignments interchanged: the strong emitter now carries the larger current. At $\varepsilon_0=-U/2$ the two currents are equal and the test is blind.

The test also needs a calibrated voltage division. Set $U=0$, but let uneven capacitances move the level by $0.05\,eV$, again from 10 meV. Forward bias puts it at 11 meV and reverse bias at 9 meV. The currents are 264 nA and $-374$ nA for either assignment. This polarity difference exceeds the one due to charge and says nothing about which contact is stronger.

### (f) A double barrier and the limits of the model

**The structure.** Consider a 5 nm GaAs well between AlGaAs barriers, with rough parameters: barrier height 300 meV and effective mass $0.067\,m_e$ throughout. The bands are flat, and each conserved momentum parallel to the layers gives one channel for motion across them. The transmission was computed by matching the wave and its slope at each interface. The thicknesses were then adjusted numerically until the peak was 0.75 and the width 8 meV. This gives barriers of 2.25 and 3.14 nm and a resonance at 88 meV. The mass in AlGaAs is in fact larger than in GaAs. With $0.092\,m_e$ in the barriers, the quantity matched at each interface is the slope divided by the local mass, and the same fit gives 1.89 and 2.64 nm and a resonance at 80.5 meV, while the original layers would have a width of only 4.5 meV. The uniform-mass structure used below is therefore an illustration, not a design.

The escape through each barrier can be found separately. Make the other barrier infinitely thick at the same height (a hard wall would shift the level), require outgoing waves, and solve for the complex energy; minus twice its imaginary part is the escape width. The thin barrier gives 5.98 meV and the thick one 2.02 meV, within 1% of the values in (b). With both barriers open the same method gives 7.90 meV, about 1% below the width of the transmission peak. Different definitions of width thus differ at the percent level here, so the recovered values deserve no finer reading.

At resonance, the probability stored in the well for a unit wave incident on the thin barrier is 3.00 times that for incidence on the thick barrier. The level model gives $6/2=3$, because $|\psi_0|^2$ is proportional to the entrance broadening. Knowledge of the layer order would settle the assignment; the flat-band transmission does not.

**Scattering.** Represent loss of phase by a third contact of broadening $\Gamma_\phi$ that returns every electron at its original energy. Let $\Gamma_t=\Gamma+\Gamma_\phi$. Adding a third chain in (a) gives $T_{ij}=\Gamma_i\Gamma_j/[(E-\varepsilon)^2+\Gamma_t^2/4]$. Zero net current into the third contact $P$ makes the effective transmission

$$T_{SD}+\frac{T_{SP}T_{PD}}{T_{SP}+T_{PD}}
=\frac{\Gamma_S\Gamma_D}{(E-\varepsilon)^2+\Gamma_t^2/4}\,\frac{\Gamma_t}{\Gamma}.$$

Its width is $\Gamma_t$ and its peak is $4\Gamma_S\Gamma_D/(\Gamma\Gamma_t)$. As a rough estimate take $\Gamma_\phi=\hbar/\tau$ with $\tau=m\mu/e$, where $m$ is the effective mass and $\mu$ the mobility. This uses a momentum-relaxation time in place of a phase-breaking time.

For a cold mobility of $10^5$ cm²/Vs, $\Gamma_\phi=0.17$ meV and the formula in (b) would return about 6.2 and 2.0 meV. This mobility is optimistic for so thin a well, where rough interfaces scatter strongly. At $10^4$ cm²/Vs, $\Gamma_\phi=1.7$ meV and the inferred pair is 7.9 and 1.85 meV. For a rough room-temperature mobility of 5000 cm²/Vs, $\Gamma_\phi=3.5$ meV. The peak falls to 0.52, the width grows to 11.5 meV, and the inferred pair is 9.7 and 1.8 meV. The coherent inversion then fails mainly for the strong contact.

**Temperature.** Suppose instead that a linear-conductance scan of one mode is mistaken for $T(E)$. The scan averages $T(E)$ with the weight $-df/dE$, where $f$ is the Fermi function. Numerical averaging gives:

| Temperature | Peak | Width | Inferred pair |
|---:|---:|---:|---:|
| 4.2 K | 0.73 | 8.3 meV | 6.3, 2.0 meV |
| 77 K | 0.26 | 29 meV | 27, 2.1 meV |
| 300 K | 0.084 | 97 meV | 94, 2.1 meV |

The table describes the isolated line of the level model. In the double barrier above, transmission at other energies also contributes, so the 300 K row should not be applied to it.

The smaller value hardly moves, but this does not make it a reliable measurement. For $k_BT\gg\Gamma$ ($k_B$ is Boltzmann's constant and $T$ here the temperature), the peak is the area $2\pi\Gamma_S\Gamma_D/\Gamma$ times the maximum weight $1/(4k_BT)$. The width is that of the weight, $4\ln(1+\sqrt2)\,k_BT$. The small-peak limit in (b), width times peak over four, then gives

$$x_-\to\frac{\pi}{2}\ln(1+\sqrt2)\,\frac{\Gamma_S\Gamma_D}{\Gamma},$$

about 2.1 meV here. It lies near the weak broadening because of this particular ratio of contacts. With equal contacts it would be about 0.7 of either broadening.

**Stored charge.** Under bias, let the emitter fill a 10 meV window of parallel kinetic energy at the resonance, with the collector empty. The parallel motion has $m/(\pi\hbar^2)$ states per area and energy, spin included, so the well density is approximately

$$n_s=\frac{m}{\pi\hbar^2}(10\ \text{meV})\frac{\Gamma_S}{\Gamma}.$$

This is $2.1\times10^{11}$ cm⁻² if the source is the strong contact and $0.70\times10^{11}$ cm⁻² if it is the weak one. The formula treats the level as sharp, although its width is close to that of the window, so these densities are rough. Treat the contacts as ideal planes at the outer barrier faces and the charge as a sheet at mid-well. With a rough relative permittivity of 12.9, the two capacitances per area add, and the level rises by $e^2n_s/(C_1+C_2)$: 7.6 or 2.5 meV. The sheet overstates the shift, because the charge is spread across the well. Averaging the potential over the density of the well state, including its tails in the barriers, lowers the two values to about 4.9 and 1.6 meV. The ideal planes err the other way. Contacts filled to near the resonance need about $2\times10^{18}$ cm⁻³, and their Thomas-Fermi screening length of about 4.5 nm exceeds either barrier thickness. Moving each plane outward by this length raises the averaged values to roughly 11.5 and 3.8 meV.

These are first estimates at fixed filling, without feedback of the shift on the charge. Even with the charge spread out, the larger one exceeds half the resonance width. Feedback would reduce the shifts, because a rising level leaves a smaller filled window. If the window shrinks by the shift itself, the larger value becomes about 3.3 meV with ideal planes and about 5.3 meV with screened contacts. Stored charge can still cause an appreciable polarity dependence in this structure, so a fixed $T(E)$ should not be assumed under such a bias. Bias also tilts the barriers and changes their broadenings, which must be separated from the charge effect before the contacts are assigned.
